Fourier preconditioning of limited-memory quasi-Newton minimization for ferroelectric polarization fields

**What symmetry leaves free**

A preconditioner turns a field error into a polarization correction. Suppose the linear operator M behind it is unchanged by translations. It then acts separately on each wavevector k. If it also respects rotations and reflections, the only tensors it can contain are the unit tensor and k̂k̂ᵀ, with k̂ = k/|k|:

M(k) = α(k) 1 + β(k) k̂k̂ᵀ

To second order in gradients, α(k) = a + gk². Electrostatics in a uniform background contains no length, so its contribution to β is a constant D. With equal gradient stiffness for longitudinal and transverse waves, as assumed here,

M(k) = a + gk² + D k̂k̂ᵀ

Here a and D are fields per polarization, and g carries two more powers of length. The user chooses which terms to keep and the value of a.

A similar choice of preconditioner arises for iterative minimizers in electronic-structure calculations. It is analysed here for a ferroelectric polarization field, where every term of M has a direct meaning.

**The energy and its gradient**

The polarization P = (Px, Py) lives on a periodic square grid of spacing h and is uniform in the third direction. The inner product is <u,v> = h² Σ u·v, so energies are per unit depth. The model energy is

E(P) = h² Σ f(P) + ½<P,KP>
f = −A|P|²/2 + B(Px⁴ + Py⁴)/4 + C Px²Py²/2

with A > 0 and 0 < B < C ≤ 3B. The average electric field is zero, as in a short-circuited sample. The number of grid points per side is odd, which avoids unpaired Fourier modes.

The operator K contains gradient and depolarization energy. The first is ½g|∇P|², giving gk². For the second, let the background permittivity be ε0εb and D = 1/(ε0εb). Poisson's equation ε0εb∇²φ = ∇·P becomes −k²φ/D = i k·P. Hence

φ = −iD k·P/k²
field = −ikφ = −D k̂(k̂·P)
energy density = |field|²/(2D) = ½D|k̂·P|²

Thus K(k) = gk² + D k̂k̂ᵀ for k ≠ 0, and K(0) = 0. The energy gradient is

G = f′(P) + KP

Since K vanishes at k = 0, the Fourier operator alone cannot be inverted. The shift a > 0 makes M = a + K positive.

Write b = a + gk². Transverse waves have eigenvalue b and longitudinal waves b + D, so

M⁻¹ = (1 − k̂k̂ᵀ)/b + k̂k̂ᵀ/(b + D)
    = [1 − D k̂k̂ᵀ/(b + D)]/b

because 1/b − 1/(b+D) = D/[b(b+D)]. Including depolarization therefore needs no Fourier transform beyond those of the gradient term.

**What each choice does to the spectrum**

Let W be the local 2×2 second-derivative matrix of f, and suppose m ≤ W ≤ w at every grid point, with m > 0. This holds near a uniform domain. The preconditioned stiffness for a displacement v is

r = (<v,Wv> + <v,Kv>)/(a<v,v> + <v,Kv>)

This is a weighted average of <v,Wv>/(a<v,v>), which lies between m/a and w/a, and of 1. Therefore

min(1, m/a) ≤ r ≤ max(1, w/a)

Neither bound contains h. For any a between m and w, their ratio is (w/a)/(m/a) = w/m. Below m it is w/a, and above w it is a/m, both larger. This gives the rule for the shift: near a stable domain, choose a between the smallest and largest local curvature.

If M keeps only a + gk², the depolarization term obeys <v,K_dep v> ≤ D<v,v> ≤ (D/a)<v,Mv>. The upper bound rises by D/a, still without h. Without the Fourier terms, the largest stiffness contains g times the largest k², about 2(π/h)², and grows as h⁻² on fine grids. This gradient part exceeds D when

h < π√(2g/D)

The gradient-only choice thus cures grid stiffness but leaves electrostatic stiffness.

**Limited memory without loss of positivity**

Let s be the last change of P and y the last change of G. With ρ = 1/<s,y>, the BFGS update of the approximate inverse Hessian H is

H₊ = (1 − ρsyᵀ)H(1 − ρysᵀ) + ρssᵀ

where transposes refer to the inner product above. Since (1 − ρysᵀ)y = 0, the new operator satisfies H₊y = s. For any v, set v′ = v − ρy<s,v>. Then

<v,H₊v> = <v′,Hv′> + ρ<s,v>²

If <s,y> > 0 and H is positive, this vanishes only if <s,v> = 0 and v′ = 0, hence v = 0. Positivity survives, and d = −HG is a descent direction: <G,d> < 0 unless G = 0.

No matrix is stored. To apply H₊ to G, compute α = ρ<s,G> and q = G − αy, apply H to get r = Hq, and return r + s(α − ρ<y,r>). Repeating this over the stored pairs, newest to oldest and then back, gives the two-loop recursion. At its centre stands γM⁻¹. The scale γ is chosen to make γM⁻¹y resemble s, by minimizing

<s − γM⁻¹y, M(s − γM⁻¹y)> = <s,Ms> − 2γ<s,y> + γ²<y,M⁻¹y>

which gives γ = <s,y>/<y,M⁻¹y>. Before any pair exists, γ = 1.

**A line search that guarantees descent**

Along P + td the energy is a quartic polynomial:

φ(t) = E(P+td) − E(P) = c1t + c2t² + c3t³ + c4t⁴

Expanding f term by term gives

c1 = <G,d>
c2 = ½<d,(W+K)d>
c3 = h² Σ [B(Px dx³ + Py dy³) + C(Px dx dy² + Py dy dx²)]
c4 = h² Σ [B(dx⁴ + dy⁴)/4 + C dx²dy²/2]

Now c1 < 0 and c4 > 0, so the slope φ′ starts negative and ends positive. Take t* as its first positive root. The slope is not positive anywhere before t*, so the energy falls along the whole step and crosses no barrier on the ray. Moreover,

<s,y> = t*[φ′(t*) − φ′(0)] = −t*c1 > 0

The line search thus supplies the curvature condition that the update needs.

The decrease can be bounded. Write P = R(cos θ, sin θ). The quartic part of W has eigenvalues

R²{(3B+C)/2 ± √[((3B−C)/2)² cos²2θ + C² sin²2θ]}

The root is at most max[(3B−C)/2, C]. The upper eigenvalue is therefore at most κR², with κ = max[3B, 3(B+C)/2]. The lower one is at least R² min[C, (3B−C)/2] ≥ 0, so W ≥ −A.

On a segment, |P|² at each grid point is convex in t and is largest at one end. From here on, let R² be the largest value over both ends and all grid points. Hence

φ″ ≤ (κR² − A)<d,d> + <d,Kd> ≤ Λ<d,Md>
Λ = max[1, (κR² − A)/a]

Integrating once gives φ′(t) ≤ c1 + Λ<d,Md>t, so t* is no smaller than t₀ = −c1/(Λ<d,Md>). Integrating again and inserting t₀ gives

E(P) − E(P+t*d) ≥ −φ(t₀) ≥ c1²/(2Λ<d,Md>)

**Why the gradient tends to zero**

Descent alone could stall if H became nearly singular. Store a pair only when <s,y> ≥ ε<s,Ms>, with a small fixed ε. Use the variables ŝ = M^½s and ŷ = M^−½y, and transform H and G likewise.

On a fixed grid the quartic energy confines all iterates to a bounded region, so ‖ŷ‖ ≤ Λ₁‖ŝ‖ with some fixed Λ₁. Then γ lies between ε/Λ₁² and 1/ε. One update multiplies the norm of Ĥ by at most (1 + Λ₁/ε)² and adds at most 1/ε.

For the lower limit, suppose Ĥ ≥ μ. From v = v′ + ρŷ<ŝ,v> and the Cauchy inequality,

‖v‖² ≤ (1/μ + ρ‖ŷ‖²)(μ‖v′‖² + ρ<ŝ,v>²)
     ≤ (1/μ + Λ₁²/ε)<v,Ĥ₊v>

A finite memory allows a finite number of such updates, so μ₁ ≤ Ĥ ≤ μ₂ with fixed positive limits. Then |c1| ≥ μ₁‖Ĝ‖² and <d,Md> ≤ μ₂²‖Ĝ‖², and each step lowers E by at least μ₁²‖Ĝ‖²/(2Λ₂μ₂²), where Λ₂ is the largest Λ in the bounded region. Since E is bounded below, the sum of these decreases is finite and G → 0.

The proof holds for each grid separately and promises a stationary state, not the lowest one. A run can also stop at a pair of walls, although a uniform domain has lower energy: distant walls attract so weakly that the residual falls below the tolerance.

**Relation to a semi-implicit step**

With no memory and t = 1, the step P₊ = P − M⁻¹G can be multiplied by M:

(a + K)P₊ = aP − f′(P)

This is a semi-implicit update. Here c1 = −<d,Md>, so φ(1) ≤ (Λ/2 − 1)<d,Md>. Descent at unit step is assured if Λ < 2, with R² in Λ taken over the segment from P to P₊. The condition is sufficient, not necessary: with the parameters of the example below, Λ = 2.1 already at R = Ps, so unit steps carry no guarantee there even when they happen to descend. The line search removes that restriction.

**Worked example: two 180° walls**

The round parameters lie in the rough regime of PbTiO3 at room temperature. With polarization in C/m² and field in MV/cm, they are Ps = 0.70 C/m² (70 µC/cm²), A = 3.4, B = A/Ps² = 6.94, C = 2.5B = 17.35, g = 1.0 (with lengths in nm) and εb = 7, which gives D = 161.

In a domain with P = (0, Ps), the curvatures are −A + CPs² = 1.5A = 5.1 across P and −A + 3BPs² = 2A = 6.8 along it. The shift is a = 6.8, the upper end of the recommended interval. The crossover spacing is π√(2/161) = 0.35 nm.

Condition numbers were obtained by diagonalization in a 3 nm cell, for a domain along y with Py modulated by 5% and with a wave of amplitude 0.1Ps in Px. As h falls from 0.333 to 0.143 nm, the plain value rises from 61 to 206. The gradient-only value stays at 21.4 and the full one at 1.58.

The plain growth is weaker than h⁻² because D also contributes. At the finest spacing the largest gk² is 877, and (877 + 161 + 6.8)/5.1 = 205. The gradient-only value comes from the longest longitudinal wave, with gk² = (2π/3)² = 4.4. Its stiffness is about (6.8 + 4.4 + 161)/(6.8 + 4.4) = 15.4; division by 5.1/6.8 = 0.75 gives 20.5, close to 21.4.

The minimization uses a 15 nm cell with two walls displaced sinusoidally by 0.8 nm, a wave of amplitude 0.2Ps in Px, and random noise of 0.2Ps per component. The memory is 8 pairs, ε = 10⁻⁶, and the run stops at an rms residual field of 10⁻⁵ MV/cm. These settings are the same for all preconditioners, and each grid has its own noise. The iteration counts are:

h = 0.333 nm: plain 87, gradient 71, full 14
h = 0.200 nm: plain 121, gradient 72, full 14
h = 0.143 nm: plain 159, gradient 73, full 14

On the finest grid the plain run took 3.15 s and the full one 0.27 s, or 0.020 and 0.019 s per iteration. The gain comes from the count, not from cheaper steps. The plain run as timed sends its trivial preconditioner through two unneeded Fourier transform pairs per step; without them a plain step takes about two thirds of the time of a full one, which narrows the gain in time but does not remove it. At h = 0.200 nm the full preconditioner without memory needs 30 iterations, so in this example the preconditioner brings more than the memory does. No pair was rejected in the nine runs with memory.

The first full step at h = 0.200 nm shows the line search. In eV per nm of depth, c1 to c4 are −1736.5, 882.5, −17.3 and 2.6, and t* = 1.0076. The four terms sum to

−1749.6 + 895.9 − 17.7 + 2.7 = −868.7 eV/nm

The energy above the uniform state falls from 890.2 to 21.5 eV/nm in this step and ends at 15.95 eV/nm. Over that run, the smallest ratio of actual to guaranteed decrease was 3.6, so the bound holds with room to spare.

Summing the polynomial also matters for rounding. For a uniform shift of 10⁻⁹ C/m² from the well, it gives the energy change with relative error 1.3 × 10⁻⁷. Subtracting two total energies gives a relative error of 1, which means that the change is lost.

**Checking the state that was reached**

For a straight wall with P along y, the equation gP″ = −AP + BP³ has the first integral ½gP′² = B(Ps² − P²)²/4. The constant is fixed by P′ = 0 in the domains. Thus P′ = √(B/2g)(Ps² − P²), and

P = Ps tanh(x/δ), δ = √(2g/A) = 0.767 nm

Gradient and local energy are equal at each point, so the wall energy is

σ = ∫gP′²dx = ∫gP′dP = (4/3)Ps³√(gB/2) = 85.2 mJ/m²

The minimized field gives the same σ and δ to the digits shown. Two walls of length 15 nm account for the final 15.95 eV/nm.

Inside a wall W is not positive, so the domain bound does not apply. Differentiating G(P) = 0 along x gives (W+K)∂P/∂x = 0: moving the pattern costs nothing. Two distant walls can also move almost independently. Their relative motion is in fact very weakly unstable, with a curvature of about −10⁻⁶ MV/cm per C/m² here, because the walls attract. The state is therefore a saddle, not a local minimum. These statements hold in the continuum and on the grids h = 0.200 and 0.143 nm. On the h = 0.333 nm grid, pinning of the walls by the grid is stronger than their attraction, and the two lowest curvatures of the evenly spaced pair are about ±6 × 10⁻⁵. The calculation finds two near-zero modes, and the next preconditioned eigenvalue is 0.193 on both grids examined, h = 0.333 and 0.200 nm.

In this state W ≤ 2A = a, so no eigenvalue exceeds 1. Apart from the two translations, the condition number is thus at most 1/0.193 = 5.2. That it is the same on both grids is consistent with the steady iteration count. The soft mode has the longest wavelength the cell allows along the walls, so its eigenvalue depends on the cell size: at h ≈ 0.33 nm it falls to 0.118 in a 30 nm cell and 0.066 in a 60 nm cell. The preconditioner removes the dependence on h, not on the cell; similar starting patterns needed 16 iterations at 30 nm and 19 at 45 nm.

**How far the model stands from PbTiO3**

The polarization is typical of the material. The model's lattice susceptibilities, Dεb/6.8 = 166 along P and Dεb/5.1 = 221 across it, are somewhat high against a rough measured scale of 100. Elastic stress is an important omission. Across a straight wall the strains in the plane of the wall stay locked to those of the domains, so the wall interior is misfitted by Q11(Ps² − P²) and Q12(Ps² − P²). With rough values Q11 = 0.09 and Q12 = −0.03 m⁴/C², Young's modulus 150 GPa and Poisson ratio 0.3, the strains at the wall centre are 0.044 and −0.015, and the elastic energy density there is 146 MJ/m³. The well depth APs²/4 is 41.6 MJ/m³. Both vary as (1 − P²/Ps²)², so clamping multiplies the double well by 1 + 146/41.6 = 4.51. The wall energy rises by √4.51 = 2.12 to 181 mJ/m², and the width parameter δ falls to 0.36 nm. That is below a lattice cell of about 0.4 nm, so the continuum wall is then an extrapolation and lattice pinning is missing.

Thermal energy at 300 K is 0.22 of the well energy in a volume δ³ without clamping. With clamping the well is 4.51 times deeper and δ is 2.12 times smaller, which raises the ratio to 0.47, so fluctuations on the scale of the wall are not negligible. The out-of-plane component of P is also left out. Along a straight tanh wall its stiffness is −g∂²/∂x² − A + CP², if it enters the energy like the other two components. The lowest eigenvalue is −0.35 MV/cm per C/m², so without clamping the wall would be unstable to this component, and 85.2 mJ/m² belongs to the two-component model only. Clamping with the rough elastic values above removes this instability. Sixth-order terms and gradient anisotropy are left out as well.

**Choosing the setting**

- For this energy with depolarization, use the full operator whenever D/a is large; here it is 24. If the model has no depolarization energy, the gradient form is already the full one.
- Take a between the domain curvatures. If elastic terms are added, recompute those curvatures and the constant κ first.
- Keep the exact quartic search while the energy is quartic in P. Eliminating linear elastic strain, whose source is quadratic in P, preserves this property. A local energy with a positive sixth-order part gives a sixth-degree ray polynomial, and the first positive root of its slope plays the same part.
- Do not read a small residual as proof of the lowest state, or even of a local minimum. Compare the energies reached from different starting patterns.

The numerical output below lists the values in full.

Computed results

```
Ps = 70.0 uC/cm2, box = 15.0 nm, eps_b = 7.0
A = 3.400 MV/cm per C/m2
B = 6.9388, C = 17.3469 MV/cm per (C/m2)^3
g = 1.000 MV/cm nm2 per C/m2
D = 161.34, shift a = 6.80 MV/cm per C/m2; D/a = 23.73
kappa = 36.429 MV/cm per (C/m2)^3
memory = 8 pairs, caution = 1e-06, rms stop = 1e-05 MV/cm
condition numbers, 3 nm cell: h (nm), plain, gradient, full
  0.333  60.77  21.40  1.58
  0.200  117.77  21.40  1.58
  0.143  205.88  21.40  1.58
iterations, 15 nm cell: n, h (nm), plain, gradient, full
  45  0.333  87  71  14
  75  0.200  121  72  14
  105  0.143  159  73  14
run time n=105 (s), plain, gradient, full: 3.15, 1.27, 0.27
full preconditioner without memory, n=75: 30 iterations, residual 4.9e-06 MV/cm
first step, n=75, full: c1..c4 (eV/nm) = -1736.4528, 882.4817, -17.3035, 2.6408
first step length t = 1.00758, energy change = -868.6825 eV/nm
start energy above uniform state, n=75: 890.1760 eV/nm
final energy above uniform state, n=75: 15.9503 eV/nm
smallest decrease/guaranteed decrease, n=75 full: 3.593
pairs skipped in all nine runs: 0
final residual, n=75 full: 7.16e-06 MV/cm
wall energy: computed 85.1842, analytic 85.1842 mJ/m2
wall width delta: computed 0.76697, analytic 0.76696 nm
n=45: near-zero modes found 2, next eigenvalue 0.19318
n=75: near-zero modes found 2, next eigenvalue 0.19318
tiny-step relative error: polynomial 1.3e-07, subtraction 1.0e+00
rough Q11 = 0.09, Q12 = -0.03 m4/C2, Young = 150 GPa, Poisson = 0.3
well depth = 41.6 MJ/m3, elastic clamping = 146.0 MJ/m3
elastic/well ratio r = 3.51
wall with clamping: 180.8 mJ/m2, width 0.361 nm
rough lattice cell = 0.4 nm
kT(300 K) / well energy in delta^3 = 0.220
```
